# Dipole elements of Rydberg atoms from the harmonics of Kepler motion: a numerical check

```python
"""
Result under test: hydrogenic radial dipole integrals from Kepler harmonics.
For n -> n2 = n + s and l -> l2 = l + dl (dl = +1 or -1), in units of a0 (Z = 1),
  R = g * (n_c^2/s) * [ J_s'(s*ecc) + dl*sqrt(1-ecc^2)/ecc * J_s(s*ecc) ]
  n_c^3 = 2 n^2 n2^2/(n+n2),  ecc^2 = 1 - max(l,l2)^2/n_c^2,
  g = n_c^3/(n*n2)^(3/2).
Radial functions are positive near the origin; the nucleus is fixed.
Models: "full" = formula above, "centred" = same with g = 1,
"lower" = orbit of the lower state (n_c = n, angular momentum l + 1/2), g = 1.
"""
from math import comb, factorial, pi, sqrt, sin, cos, log, exp, atan2
import numpy as np
from mpmath import mp, mpf
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import jv, jvp, airy, eval_genlaguerre, eval_legendre

mp.dps = 40


def exact_radial(n, l, n2, l2):
    """Exact integral of u_{n2,l2} r u_{n,l} in a0, by an integer sum."""
    k, k2, q = n - l - 1, n2 - l2 - 1, n + n2
    total = 0
    for i in range(k + 1):
        ci = comb(n + l, k - i) * (-2 * n2) ** i
        for j in range(k2 + 1):
            cj = comb(n2 + l2, k2 - j) * (-2 * n) ** j
            power = l + l2 + 3 + i + j
            weight = factorial(power) // (factorial(i) * factorial(j))
            total += ci * cj * weight * q ** (k + k2 - i - j)

    def norm_squared(nn, ll):
        return ((mpf(2) / nn) ** (2 * ll + 3) * mpf(factorial(nn - ll - 1))
                / (2 * nn * mpf(factorial(nn + ll))))

    beta = mpf(q) / (n * n2)
    norm = mp.sqrt(norm_squared(n, l) * norm_squared(n2, l2))
    return float(norm * mpf(total) / mpf(q) ** (k + k2) / beta ** (l + l2 + 4))


def orbit(n, l, n2, l2):
    """Centred orbit: effective n, eccentricity."""
    n_c = (2 * n**2 * n2**2 / (n + n2)) ** (1 / 3)
    return n_c, sqrt(1 - (max(l, l2) / n_c) ** 2)


def semiclassical(n, l, n2, l2, model="full"):
    s, dl = n2 - n, l2 - l
    n_c, ecc = orbit(n, l, n2, l2)
    if model == "lower":
        n_c, ecc = n, sqrt(1 - ((l + 0.5) / n) ** 2)
    bracket = jvp(s, s * ecc) + dl * sqrt(1 - ecc**2) / ecc * jv(s, s * ecc)
    g = n_c**3 / (n * n2) ** 1.5 if model == "full" else 1.0
    return g * n_c**2 / s * bracket


def error(n, l, n2, l2, model="full"):
    return semiclassical(n, l, n2, l2, model) / exact_radial(n, l, n2, l2) - 1


# Worked transition and its orbit
n, l, n2, l2 = 30, 15, 32, 16
s = n2 - n
n_c, ecc = orbit(n, l, n2, l2)
L_c = max(l, l2)

# Exact sum against diagonalization of the radial Hamiltonian on a grid
h = 0.02
r_grid = h * np.arange(1, 11001)


def grid_state(nn, ll):
    potential = ll * (ll + 1) / (2 * r_grid**2) - 1 / r_grid
    off = np.full(len(r_grid) - 1, -0.5 / h**2)
    index = nn - ll - 1
    energy, vec = eigh_tridiagonal(1 / h**2 + potential, off, select="i",
                                   select_range=(index, index))
    assert abs(energy[0] * 2 * nn**2 + 1) < 1e-4
    v = vec[:, 0]
    return v * np.sign(v[int(round(2 / h)) - 1])


grid_value = np.sum(r_grid * grid_state(5, 2) * grid_state(7, 3))
assert abs(grid_value / exact_radial(5, 2, 7, 3) - 1) < 1e-4

# Fourier coefficients from Newton's equation (a = 1, omega = 1)
samples = 1024
times = 2 * pi * np.arange(samples) / samples


def newton(t, w):
    d3 = (w[0] ** 2 + w[1] ** 2) ** 1.5
    return [w[2], w[3], -w[0] / d3, -w[1] / d3]


start = [1 - ecc, 0, 0, sqrt((1 + ecc) / (1 - ecc))]
path = solve_ivp(newton, (0, 2 * pi), start, method="DOP853", t_eval=times,
                 rtol=1e-12, atol=1e-13).y
x, y = path[0], path[1]
newton_x, newton_y = {}, {}
for k in range(1, 6):
    wave = np.exp(1j * k * times)
    newton_x[k], newton_y[k] = np.mean(x * wave), np.mean(y * wave)
    assert abs(newton_x[k] - jvp(k, k * ecc) / k) < 1e-7
    y_formula = 1j * sqrt(1 - ecc**2) * jv(k, k * ecc) / (k * ecc)
    assert abs(newton_y[k] - y_formula) < 1e-7
assert abs(np.mean(x) + 1.5 * ecc) < 1e-7 and abs(np.mean(y)) < 1e-7

# The logarithmic radial variable turns l(l+1) into (l+1/2)^2


def log_wave(q, nn=7, ll=3):
    r = exp(q)
    u = r ** (ll + 1) * exp(-r / nn)
    u *= eval_genlaguerre(nn - ll - 1, 2 * ll + 1, 2 * r / nn)
    return u * exp(-q / 2)


q0, dq = log(24.0), 1e-3
second = (log_wave(q0 + dq) - 2 * log_wave(q0) + log_wave(q0 - dq)) / dq**2
kinetic = 24.0**2 * (-1 / 49 + 2 / 24.0) - 3.5**2
assert abs(second / (kinetic * log_wave(q0)) + 1) < 1e-4

# Radial phase: derivatives are omega*t and minus the polar angle


def radial_phase(r, nn, L):
    r1 = nn**2 * (1 - sqrt(1 - (L / nn) ** 2))

    def integrand(v):
        rr = r1 + (r - r1) * v * v
        p2 = -1 / nn**2 + 2 / rr - (L / rr) ** 2
        return sqrt(max(p2, 0.0)) * 2 * (r - r1) * v

    return quad(integrand, 0, 1, epsabs=1e-11, epsrel=1e-11, limit=200)[0]


u_angle, step = 1.2, 1e-3
r_mid = n_c**2 * (1 - ecc * cos(u_angle))
dW_dn = (radial_phase(r_mid, n_c + step, L_c)
         - radial_phase(r_mid, n_c - step, L_c)) / (2 * step)
dW_dL = (radial_phase(r_mid, n_c, L_c + step)
         - radial_phase(r_mid, n_c, L_c - step)) / (2 * step)
polar = atan2(sqrt(1 - ecc**2) * sin(u_angle), cos(u_angle) - ecc)
assert abs(dW_dn - (u_angle - ecc * sin(u_angle))) < 1e-4
assert abs(dW_dL + polar) < 1e-4
r_outer = n**2 * (1 + sqrt(1 - ((l + 0.5) / n) ** 2))
n_radial = n - l - 1
assert abs(radial_phase(r_outer, n, l + 0.5) - pi * (n_radial + 0.5)) < 1e-5

# Turning-point layer plus forbidden tail gives the classical average
depth = 20.0
airy_part = quad(lambda z: airy(z)[0] ** 2, -depth, 10, limit=400)[0]
airy_ratio = airy_part / (sqrt(depth) / pi)
assert abs(airy_ratio - 1) < 0.01

# s = 0: the mean position gives the exact element
for nn, ll in ((2, 1), (12, 5), (30, 16)):
    mean_x = -1.5 * nn * sqrt(nn**2 - ll**2)
    assert abs(exact_radial(nn, ll, nn, ll - 1) / mean_x - 1) < 1e-12

# Circular states: closed form, and limiting error coefficient 25/192
for nn in (1, 5, 40):
    N = nn + 0.5
    log_closed = (-(2 * N + 1.5) * log(N) + (N + 2) * log(nn)
                  + (N + 1.5) * log(nn + 1))
    closed = exp(log_closed)
    assert abs(closed / exact_radial(nn, nn - 1, nn + 1, nn) - 1) < 1e-11
circular_coefficient = 200.5**2 * error(200, 199, 201, 200)
assert abs(circular_coefficient - 25 / 192) < 0.002

# Error scaling at fixed max(l,l2)/mean n = 1/2, with s = 2


def scaled_case(mean_n, dl):
    top = mean_n // 2
    lower_l = top - 1 if dl == 1 else top
    return mean_n - 1, lower_l, mean_n + 1, lower_l + dl


for dl in (1, -1):
    for model in ("centred", "full"):
        d40 = 40**2 * error(*scaled_case(40, dl), model)
        d80 = 80**2 * error(*scaled_case(80, dl), model)
        assert abs(d80 - d40) < 0.05 * (1 + abs(d80))
ratio_lower = (error(*scaled_case(40, 1), "lower")
               / error(*scaled_case(80, 1), "lower"))
assert 1.8 < ratio_lower < 2.2

# Angular factor for m = 0 by Gauss-Legendre quadrature
nodes, weights = np.polynomial.legendre.leggauss(40)
angular = L_c / sqrt(4 * L_c**2 - 1)
overlap = np.sum(weights * nodes * eval_legendre(l, nodes)
                 * eval_legendre(l2, nodes))
assert abs(overlap * sqrt((2 * l + 1) * (2 * l2 + 1)) / 2 - angular) < 1e-12

# SI quantities: the Bohr frequency is the s-th Kepler harmonic
coulomb = const.e**2 / (4 * pi * const.epsilon_0)
a0 = const.hbar**2 / (const.m_e * coulomb)
level = coulomb / (2 * a0)
nu_bohr = level * (1 / n**2 - 1 / n2**2) / const.h
nu_kepler = sqrt(coulomb / (const.m_e * (n_c**2 * a0) ** 3)) / (2 * pi)
assert abs(s * nu_kepler / nu_bohr - 1) < 1e-10

R_sc, R_ex = semiclassical(n, l, n2, l2), exact_radial(n, l, n2, l2)
print(f"Hydrogen, fixed nucleus: n={n}, l={l} -> n'={n2}, l'={l2}")
print(f"Bohr radius a0 = {a0:.6e} m")
print(f"n_c = {n_c:.5f}, a = {n_c**2:.3f} a0, eccentricity = {ecc:.6f}")
print(f"s*ecc = {s*ecc:.6f}")
print(f"J_s = {jv(s, s*ecc):.6f}, J_s' = {jvp(s, s*ecc):.6f}")
print(f"sqrt(1-ecc^2)/ecc = {sqrt(1-ecc**2)/ecc:.6f}")
print(f"x_s/a:     Newton {newton_x[s].real:.6f},"
      f" Bessel {jvp(s, s*ecc)/s:.6f}")
print(f"y_s/(i a): Newton {newton_y[s].imag:.6f},"
      f" Bessel {sqrt(1-ecc**2)*jv(s, s*ecc)/(s*ecc):.6f}")
print(f"g = {n_c**3/(n*n2)**1.5:.6f}")
print(f"R semiclassical = {R_sc:.4f} a0 = {R_sc*a0*1e9:.5f} nm")
print(f"R exact         = {R_ex:.4f} a0 = {R_ex*a0*1e9:.5f} nm")
print(f"relative error = {100*(R_sc/R_ex-1):.4f} %")
print(f"Kepler frequency = {nu_kepler*1e-9:.4f} GHz")
print(f"transition frequency = {nu_bohr*1e-9:.4f} GHz")
print(f"angular factor, m=0: {angular:.6f}")
print(f"e|z|, m=0: semiclassical {const.e*a0*R_sc*angular:.5e} C m")
print(f"e|z|, m=0: exact         {const.e*a0*R_ex*angular:.5e} C m")
print(f"Airy layer / classical average (depth 20): {airy_ratio:.5f}")
print(f"circular states, N^2*error at n=200: {circular_coefficient:.5f}"
      f" (25/192 = {25/192:.5f})")

print("From n=30, l=15: s, dl, R exact (a0), R semicl. (a0), error (%)")
for k in range(1, 6):
    for dl in (1, -1):
        case = (30, 15, 30 + k, 15 + dl)
        err = error(*case)
        assert abs(err) < (0.02 if dl == 1 else 0.05)
        print(f"{k} {dl:+d} {exact_radial(*case):10.4f}"
              f" {semiclassical(*case):10.4f} {100*err:8.4f}")

print("Low states: R exact (a0), R semicl. (a0), error (%)")
for name, case in (("1s-2p", (1, 0, 2, 1)), ("2s-3p", (2, 0, 3, 1)),
                   ("2p-3s", (2, 1, 3, 0)), ("2p-3d", (2, 1, 3, 2))):
    print(f"{name} {exact_radial(*case):8.4f} {semiclassical(*case):8.4f}"
          f" {100*error(*case):7.2f}")

print("s=2, dl=+1, l'=mean n/2: mean n, error (%) lower, centred, full")
for mean_n in (10, 20, 40, 80):
    case = scaled_case(mean_n, 1)
    errs = [100 * error(*case, m) for m in ("lower", "centred", "full")]
    print(f"{mean_n:3d} {errs[0]:9.4f} {errs[1]:9.4f} {errs[2]:9.4f}")

print("10s -> n'p: s, R exact (a0), error (%) centred, full")
for k in (1, 5, 10, 20, 40):
    case = (10, 0, 10 + k, 1)
    print(f"{k:3d} {exact_radial(*case):9.5f}"
          f" {100*error(*case, 'centred'):8.3f} {100*error(*case):8.3f}")
assert abs(error(10, 0, 50, 1)) < 0.05
assert error(10, 0, 50, 1, "centred") > 0.2

print("OK")
```

It prints:

```
Hydrogen, fixed nucleus: n=30, l=15 -> n'=32, l'=16
Bohr radius a0 = 5.291772e-11 m
n_c = 30.97849, a = 959.667 a0, eccentricity = 0.856295
s*ecc = 1.712590
J_s = 0.284837, J_s' = 0.245826
sqrt(1-ecc^2)/ecc = 0.603165
x_s/a:     Newton 0.122913, Bessel 0.122913
y_s/(i a): Newton 0.085902, Bessel 0.085902
g = 0.999480
R semiclassical = 200.2882 a0 = 10.59880 nm
R exact         = 200.2771 a0 = 10.59821 nm
relative error = 0.0055 %
Kepler frequency = 221.3218 GHz
transition frequency = 442.6437 GHz
angular factor, m=0: 0.500244
e|z|, m=0: semiclassical 8.49472e-28 C m
e|z|, m=0: exact         8.49425e-28 C m
Airy layer / classical average (depth 20): 0.99723
circular states, N^2*error at n=200: 0.13008 (25/192 = 0.13021)
From n=30, l=15: s, dl, R exact (a0), R semicl. (a0), error (%)
1 +1   567.1959   567.2632   0.0119
1 -1   131.8195   131.8631   0.0331
2 +1   200.2771   200.2882   0.0055
2 -1    39.0366    39.0697   0.0849
3 +1   106.8904   106.8770  -0.0126
3 -1    18.4740    18.5018   0.1508
4 +1    67.9749    67.9492  -0.0377
4 -1    10.7400    10.7645   0.2283
5 +1    47.6889    47.6571  -0.0667
5 -1     7.0226     7.0447   0.3154
Low states: R exact (a0), R semicl. (a0), error (%)
1s-2p   1.2903   1.3640    5.71
2s-3p   3.0648   3.1192    1.77
2p-3s   0.9384   0.9746    3.86
2p-3d   4.7480   4.8434    2.01
s=2, dl=+1, l'=mean n/2: mean n, error (%) lower, centred, full
 10  -17.6606    0.5730    0.0689
 20   -9.3806    0.1425    0.0173
 40   -4.8405    0.0356    0.0043
 80   -2.4595    0.0089    0.0011
10s -> n'p: s, R exact (a0), error (%) centred, full
  1  40.43520    0.212    0.098
  5   4.38280    2.554    0.482
 10   1.78749    6.955    0.838
 20   0.74664   16.963    1.293
 40   0.30771   36.530    1.763
OK
```
